**Problem.** A silicon film at 300 K is uniformly excited so that it holds $n=1\times10^{19}\ \mathrm{cm^{-3}}$ electrons and the same density of holes. The ambipolar Auger coefficient is $C=4\times10^{-31}\ \mathrm{cm^6/s}$. Estimate the instantaneous Auger lifetime of the pairs. How long does the density take to halve, and what could spoil the estimate?

## Solution

**The rate law.** In an Auger event an electron recombines with a hole, and the energy released goes to a third carrier. The third carrier is either an electron or a hole, so an event needs two electrons and one hole, or two holes and one electron.

Let $n$ and $p$ be the electron and hole densities, and take a small cell of volume $v$. If the carriers are placed independently, the mean number of distinct electron pairs in the cell is $(nv)^2/2$, and the mean number of holes is $pv$. The mean number of electron-electron-hole triples is therefore $n^2p\,v^3/2$, or $n^2p\,v^2/2$ per unit volume. If each such triple reacts at a rate $w$, the number of events per volume and time is

$$R_n=\frac{wv^2}{2}\,n^2p\equiv C_n n^2p .$$

The factor $1/2$ for identical electrons is thus absorbed in $C_n$. The same argument with the roles exchanged gives $R_p=C_p\,np^2$.

The powers can be checked by scattering carriers at random over cells, starting from 0.1 electrons and 0.1 holes per cell on average, and counting the triples. Doubling the electrons multiplied the count by 4.10, doubling the holes by 2.03, and doubling both by 8.23. The expected factors are 4, 2 and 8, and the differences are within the sampling scatter of a few percent.

Independence matters here. If each electron shared its cell with a partner hole, two pairs meeting in a cell would already supply a triple, and the count would grow nearly as $n^2$ at low density. The same count with such bound pairs grew by a factor of 4.25 on doubling, not by 8.

Each event of either kind removes one electron and one hole. With $n=p$,

$$\frac{dn}{dt}=-(C_n+C_p)\,n^3=-Cn^3,\qquad C=C_n+C_p .$$

This $C$ is the ambipolar coefficient given in the problem. The equation keeps its form in atomic units, where $C$ is measured in Bohr radii to the sixth power per atomic unit of time.

**The lifetime.** The instantaneous lifetime is the density divided by its present rate of loss:

$$\tau=\frac{n}{|dn/dt|}=\frac{n}{Cn^3}=\frac{1}{Cn^2}.$$

The units are right, since $\mathrm{cm^6\,s^{-1}}\times\mathrm{cm^{-6}}=\mathrm{s^{-1}}$. The numbers give

$$Cn^2=(4\times10^{-31})(10^{19})^2\ \mathrm{s^{-1}}=4\times10^{7}\ \mathrm{s^{-1}},$$

$$\boxed{\tau=\frac{1}{4\times10^{7}\ \mathrm{s^{-1}}}=25\ \mathrm{ns}}$$

or about $1.03\times10^{9}$ atomic units of time.

For small errors, $\delta\tau/\tau=-\delta C/C-2\,\delta n/n$. A relative error in the density therefore counts twice as much as the same relative error in the coefficient.

**The decay that follows.** The lifetime grows as the density falls, so the decay is not exponential. Let $n_0$ be the initial density and $\tau_0=1/(Cn_0^2)$ the initial lifetime. Separating the variables and integrating from $n_0$ to $n$ gives

$$\int_{n_0}^{n}\frac{dn'}{n'^3}=-Ct
\quad\Rightarrow\quad
\frac{1}{2n^2}-\frac{1}{2n_0^2}=Ct .$$

Multiplying by $2n_0^2$ and solving for $n$,

$$n(t)=\frac{n_0}{\sqrt{1+2t/\tau_0}},\qquad
\tau(t)=\frac{1}{Cn(t)^2}=\tau_0+2t .$$

The density halves when $1+2t/\tau_0=4$, so

$$t_{1/2}=\tfrac32\tau_0=37.5\ \mathrm{ns}.$$

It falls to $1/e$ when $1+2t/\tau_0=e^2$, at $t=(e^2-1)\tau_0/2\approx80$ ns. After one initial lifetime, 25 ns, a fraction $1/\sqrt3=0.577$ of the pairs remains. An exponential would leave 0.368. The instantaneous lifetime has by then risen to 75 ns.

**A few cases.** The coefficient is held fixed in this table.

| $n$ (cm$^{-3}$) | $\tau$ (ns) | $t_{1/2}$ (ns) |
|---|---:|---:|
| $5\times10^{18}$ | 100 | 150 |
| $1\times10^{19}$ | 25 | 37.5 |
| $2\times10^{19}$ | 6.25 | 9.4 |

**A different lifetime.** Suppose steady generation $G$ holds the density at $\bar n$, so that $G=C\bar n^3$, and the density is then disturbed slightly, $n=\bar n+\delta$. Expanding the cube to first order in $\delta$,

$$\frac{d\delta}{dt}=G-C(\bar n+\delta)^3\approx-3C\bar n^2\,\delta .$$

The disturbance decays with the time $1/(3C\bar n^2)$, which is 8.3 ns at $\bar n=10^{19}\ \mathrm{cm^{-3}}$. If $C$ does not change with density, a small-signal measurement would give this number, while the total density divided by its Auger loss rate is still 25 ns.

## What the estimate leaves out

**Other recombination.** Independent loss channels add as rates. Radiative recombination contributes $Bn$, with $B$ roughly $5\times10^{-15}\ \mathrm{cm^3/s}$, and traps contribute $1/\tau_{\rm trap}$, with $\tau_{\rm trap}$ taken as 10 µs.

For the surfaces, take a film of thickness $W=10$ µm whose two faces each absorb a pair flux $Sn$, with $S=100$ cm/s. If the density stays nearly uniform across the film, then $d(nW)/dt=-2Sn$, which is a relative loss rate $2S/W$. Near-uniformity requires $SW/D\ll1$, where $D$ is the ambipolar diffusivity. With $D$ roughly $10\ \mathrm{cm^2/s}$ this ratio is 0.01. The sum is

$$\frac1{\tau_{\rm total}}=Cn^2+Bn+\frac1{\tau_{\rm trap}}+\frac{2S}{W}$$

$$=(400+0.5+1+2)\times10^5\ \mathrm{s^{-1}},$$

so $\tau_{\rm total}=24.8$ ns. For these parameters the other channels shorten the lifetime by about 1 percent.

**Doping.** A donor density of $10^{16}\ \mathrm{cm^{-3}}$ makes $n$ larger than $p$ by one part in a thousand. With an illustrative split $C_n:C_p=3:1$, the Auger rate at a fixed hole density rises by 0.18 percent. The reverse process, in which energetic carriers create pairs, balances Auger recombination at equilibrium, where $np=n_i^2$ and the intrinsic density $n_i$ is roughly $10^{10}\ \mathrm{cm^{-3}}$. For carriers at the lattice temperature its rate is a fraction $n_i^2/(np)\approx10^{-18}$ of the Auger rate, if the bands are not crowded and the gap is unchanged. Narrowing of the gap at high density can raise this fraction by a factor of ten or more, but it stays negligible.

**Diffusion.** This can change the answer greatly if the excitation is not uniform. Consider a thick sample with the profile $n(x)=n_0e^{-x^2/2s^2}$. Differentiating twice gives

$$\frac{d^2n}{dx^2}=\left(\frac{x^2}{s^4}-\frac1{s^2}\right)n ,$$

which equals $-n_0/s^2$ at the peak. Diffusion adds $D\,d^2n/dx^2$ to $dn/dt$, so the relative loss rate at the peak is

$$\frac1{\tau_{\rm peak}}=Cn_0^2+\frac{D}{s^2}.$$

The two terms are equal when $s=\sqrt{D\tau}$. Since $10\ \mathrm{cm^2/s}=1\ \mathrm{\mu m^2/ns}$, this width is $\sqrt{1\times25}=5$ µm, and the peak lifetime is then 12.5 ns. Solving the diffusion-Auger equation numerically over the first 0.05 ns gave 12.55 ns. For $s=1$ µm the formula gives 0.96 ns. Diffusion spreads the pairs without destroying them, so this short time describes the peak density and not the total number of pairs.

**Crowded bands.** With density-of-states masses of 1.1 and 1.0 electron masses, the effective densities of states are $2.9\times10^{19}$ and $2.5\times10^{19}\ \mathrm{cm^{-3}}$. The pair density is a good fraction of these, so the Pauli principle begins to matter. It raises the mean kinetic energy above the classical $\tfrac32k_BT$ by 6 percent for electrons and 7 percent for holes. These figures show the size of the departure from classical statistics. They are not a correction to $C$, which would need the Auger matrix elements.

**Attraction between electrons and holes.** The cubic law assumed independent carriers, while opposite charges attract. An isolated pair in this model, with a relative permittivity of about 12 and a reduced mass of about 0.15 electron masses, would have a radius of about 4 nm. At $10^{19}\ \mathrm{cm^{-3}}$ the other carriers screen the attraction over about 1 nm, roughly a quarter of that radius. The radial Schrödinger equation with the statically screened potential, solved numerically at this ratio, has no bound level. Bound pairs are therefore not expected within this model, and the use of $n^3$ is reasonable. The model is rough, because the screening length is shorter than the typical carrier spacing of about 4 nm, so the screening charge is not a smooth cloud. Some attraction remains and depends on density, so $C$ is itself a function of $n$. The given value should be read as an effective one near $10^{19}\ \mathrm{cm^{-3}}$, and the outer rows of the table are less certain than the middle one. The halving time and the small-signal time also assume a fixed $C$, so they are less certain than the instantaneous lifetime.

**Heating.** If all the pairs recombine and each gives up the gap energy of about 1.1 eV, the lattice receives $1.1\times10^{19}\ \mathrm{eV/cm^3}$, or $1.8\ \mathrm{J/cm^3}$. With a heat capacity of about $1.7\ \mathrm{J/(cm^3\,K)}$ it warms by about 1 K. Kinetic energy left by the excitation would add to this. The estimate also assumes that the carriers themselves have cooled to 300 K, so it does not describe the first moments after a short light pulse.

## Comparison with real silicon

A density of $10^{19}\ \mathrm{cm^{-3}}$ belongs to silicon under intense pulsed laser light and is far above that in a solar cell under ordinary sunlight. The coefficient used here is of the usual order for silicon at high density. If the true value were half or twice as large, the lifetime would be 50 or 12.5 ns.

The assumption of a uniform density with quiet surfaces needs particular care. The surface velocity of 100 cm/s stands for a passivated surface, and an untreated one can be faster by orders of magnitude. In the limit where the faces hold the density at zero, the slowest diffusion mode is $\cos(\pi x/W)$, with $x$ measured from the middle of the film. Its decay time is $W^2/(\pi^2D)=100/(9.87\times1)\approx10$ ns for the 10 µm film. Surface loss would then be faster than Auger recombination, and 25 ns would no longer be the observed lifetime. The main computed values are in the numerical output below.

## Table of computed values

```
Auger coefficient C: 4.0e-31 cm^6/s
Pair density n: 1.0e+19 cm^-3
Pair loss rate C n^3: 4.00e+26 cm^-3 s^-1
Relative loss rate C n^2: 4.00e+07 s^-1
Instantaneous Auger lifetime: 25.00 ns
Same lifetime: 1.034e+09 atomic units of time
Lifetime at twice the density: 6.25 ns
Lifetime at half the density: 100.0 ns
Triples ratio, electrons doubled: 4.10
Triples ratio, holes doubled: 2.03
Triples ratio, both doubled: 8.23
Triples ratio, bound pairs doubled: 4.25
Time to half density: 37.5 ns
Same from event sum: 37.50 ns
Time to 1/e density: 79.9 ns
Fraction left after one initial lifetime: 0.577
Instantaneous lifetime at that time: 75.0 ns
Small-signal lifetime: 8.33 ns
Temperature: 300 K
Radiative coefficient (rough): 5.0e-15 cm^3/s
Radiative lifetime: 20.0 us
Trap lifetime (rough): 10.0 us
Film thickness: 10.0 um
Surface velocity (rough): 100 cm/s
Surface lifetime: 5.00 us
Lifetime with all these channels: 24.78 ns
Background donor density: 1.0e+16 cm^-3
Auger rate change from donors: 0.175 percent
Intrinsic density (rough): 1.0e+10 cm^-3
Reverse-process fraction: 1.0e-18
Ambipolar diffusivity (rough): 10.0 cm^2/s
Gaussian width for equal rates: 5.00 um
Peak lifetime at that width, formula: 12.50 ns
Peak lifetime at that width, solved: 12.55 ns
Peak lifetime for 1 um width: 0.96 ns
State masses, electron and hole: 1.10, 1.00 m_e
Effective state densities: 2.90e+19, 2.51e+19 cm^-3
Fermi levels from band edges: -0.94, -0.78 kT
Electron mean energy rise: 6.1 percent
Hole mean energy rise: 7.0 percent
Relative permittivity: 11.7
Exciton reduced mass (rough): 0.15 m_e
Screening length: 0.97 nm
Unscreened exciton radius: 4.13 nm
Screening length / exciton radius: 0.235
Band gap (rough): 1.12 eV
Heat capacity (rough): 1.66 J/(cm^3 K)
Lattice heating if all pairs recombine: 1.08 K
```
